\section*{Why a Heavy Phosphorus Emitter Deepens a Buried Boron Base}

\section{The question}

A thin boron-doped layer, the future base of a transistor, lies buried in silicon. Phosphorus is then diffused in from the surface to make the emitter. The lower edge of the boron layer ends up deeper than the same heat treatment would leave it without phosphorus, although most of the boron lies below the phosphorus. How can one dopant act on another across silicon that it has hardly reached, and why must the emitter be heavily doped?

\section{The mechanism}

A phosphorus atom on a lattice site is practically immobile. In the model used here it moves only after capturing a silicon self-interstitial, $I$, and boron does the same; migration with vacancies is left to the last section:
\begin{equation}
\mathrm{P}^+ + I + e^- \rightleftharpoons (\mathrm{P}I)^0,\qquad
\mathrm{B}^- + I + h^+ \rightleftharpoons (\mathrm{B}I)^0 .
\end{equation}
The pairs are taken as neutral, so the electric field exerts no drift on them. Pairs enter at the surface, where phosphorus is supplied, and migrate inward. Wherever lattice-site phosphorus is building up, more pairs break up than form. Each break-up leaves a phosphorus atom on a lattice site and frees one interstitial, so phosphorus in-diffusion pumps interstitials inward.

The freed interstitials must return to the surface to disappear, if vacancies and other internal sinks are neglected. A return flow needs a concentration gradient, so their concentration rises with depth through the emitter. Below the emitter it stays high, and boron there finds partners for migration more often.

\section{How large is the supersaturation?}

Let $C_P$, $C_{PI}$ and $C_I$ be the concentrations of lattice-site phosphorus, pairs and free interstitials. The free interstitials are first taken as neutral, with equilibrium concentration $C_I^*$. Define
\begin{equation}
S=C_I/C_I^*,\qquad \nu=n/n_i ,
\end{equation}
where $n$ is the electron concentration and $n_i$ its intrinsic value. If $R$ is the net pairing rate per volume,
\begin{align}
\partial_t C_P&=-R,\\
\partial_t C_{PI}&=D_m\partial_x^2C_{PI}+R,\\
\partial_t C_I&=D_I\partial_x^2C_I-R .
\end{align}
Here $D_m$ is the pair diffusivity and $D_I$ that of free interstitials. The last equation omits the exchange of interstitials with boron, whose effect on $S$ is sized below. Adding the last two equations removes $R$:
\begin{equation}
\partial_t(C_I+C_{PI})=\partial_x^2\Phi,\qquad
\Phi=D_IC_I+D_mC_{PI}. \label{phi}
\end{equation}

If interstitials and pairs cross the emitter much faster than it grows, the left side is negligible there and $\partial_x\Phi$ is uniform. Its negative is the net interstitial flux. That flux can only feed the deep crystal, and for the moment this small leak is set to zero. Then $\Phi$ itself is uniform: the inward pair flux equals the outward free flux.

Next, $C_{PI}$ is needed. When pairing and break-up are fast, mass action gives $C_{PI}\propto C_P\,n\,C_I\propto C_P\nu S$. The constant follows from the intrinsic equilibrium diffusivity $D_P$. At $\nu=S=1$ the phosphorus flux $-D_m\partial_xC_{PI}$ must equal $-D_P\partial_xC_P$. Hence
\begin{equation}
D_mC_{PI}=D_P\nu C_PS .
\end{equation}
Dividing $\Phi$ by $D_IC_I^*$ gives
\begin{equation}
\frac{\Phi}{D_IC_I^*}=S(1+a),\qquad
a(x)=\frac{D_P\,\nu\,C_P}{D_IC_I^*}.
\end{equation}
The quantity $a$ compares the transport capacity of pairs with that of free interstitials. Let the surface be a perfect sink and source, $S(0)=1$, and write $a_0=a(0)$. Uniform $\Phi$ then requires $S(1+a)=1+a_0$, or
\begin{equation}
S(x)=\frac{1+a_0}{1+a(x)}. \label{S}
\end{equation}
Below the emitter $a\to0$ and $S\to1+a_0$. This plateau does not depend on emitter depth: a deeper emitter injects more slowly, but its interstitials have a longer way back. For $a_0\ll1$ there is almost no effect.

Heavy doping enters twice, through $C_P$ and through $\nu$. Charge neutrality in the phosphorus region reads $n-n_i^2/n=C_P$. With $u=C_P/n_i$ this becomes $\nu^2-u\nu-1=0$, whose positive root is
\begin{equation}
\nu=\tfrac12\left(u+\sqrt{u^2+4}\right).
\end{equation}
For $u\gg1$, $\nu\simeq u$ and $a_0\propto C_P^2$. For $u\ll1$, $\nu\simeq1$ and $a_0\propto C_P$.

The leak is restored by treating the emitter as a thin plane that holds $S=1+a_0$ at the top of a deep crystal. The diffusion equation with $S=1$ far below has the solution
\begin{equation}
S-1=a_0\,\operatorname{erfc}\!\left(\frac{x}{\sqrt{4D_It}}\right), \label{leak}
\end{equation}
valid below the emitter when $\sqrt{4D_It}$ greatly exceeds the emitter depth.

\section{What happens to boron?}

The hole concentration is $n_i^2/n$, so mass action for boron gives $D_mC_{BI}=D_BC_BS/\nu$, with $D_B$ the intrinsic equilibrium diffusivity. Only pairs move, and they are a small fraction of the boron. Therefore
\begin{equation}
\partial_tC_B=D_B\,\partial_x^2G,\qquad G=C_BS/\nu .
\end{equation}
Below the emitter $\nu\simeq1$ if $C_B\ll n_i$, and $S$ is nearly uniform. The boron diffusivity there is $SD_B$.

This is faster spreading, not a push on the whole layer. Let $N=\int C_B\,dx$, and let the boron stay clear of the surface, so that $G$ and $\partial_xG$ vanish at both ends. Integrating by parts,
\begin{equation}
N\frac{d\langle x\rangle}{dt}=D_B\int x\,\partial_x^2G\,dx
=D_B\bigl[x\,\partial_xG-G\bigr]=0 .
\end{equation}
The centre stays put. With $\sigma^2=\langle(x-\langle x\rangle)^2\rangle$, two integrations by parts give
\begin{equation}
\frac{d\sigma^2}{dt}=\frac{D_B}{N}\int(x-\langle x\rangle)^2\partial_x^2G\,dx
=\frac{2D_B}{N}\int G\,dx=2D_B\left\langle\frac S\nu\right\rangle .
\end{equation}

What moves deeper is the lower edge, where boron falls to the collector doping $C_c$. For a Gaussian layer with peak $C_{\max}$,
\begin{equation}
x_e=\langle x\rangle+\sigma\sqrt{2L},\qquad L=\ln(C_{\max}/C_c). \label{edge}
\end{equation}
At fixed dose $C_{\max}\propto1/\sigma$, so $dL/d\sigma=-1/\sigma$ and
\begin{equation}
\frac{dx_e}{d\sigma}=\sqrt{2L}-\frac1{\sqrt{2L}} .
\end{equation}
The edge advances as long as $L>1/2$, that is, while the peak exceeds about 1.65 times the collector doping.

\section{Numbers for a diffused emitter}

Take 300 s at 1273 K with rough, rounded values for silicon: $n_i=10^{19}\ \mathrm{cm^{-3}}$, $D_P=D_B=1.5\times10^{-14}\ \mathrm{cm^2/s}$, $D_I=3\times10^{-8}\ \mathrm{cm^2/s}$ and $C_I^*=10^{14}\ \mathrm{cm^{-3}}$. Thus $D_IC_I^*=3\times10^6\ \mathrm{cm^{-1}s^{-1}}$. The active surface phosphorus is $2\times10^{20}\ \mathrm{cm^{-3}}$, so $u=20$, $\nu=20.05$ and
\begin{equation}
a_0=\frac{(1.5\times10^{-14})(20.05)(2\times10^{20})}{3\times10^6}=20.05 .
\end{equation}
The equality of $a_0$ and $\nu$ is an accident of the rounded inputs. The plateau is $1+a_0=21.05$. At 800 nm the argument of the error function in \eqref{leak} is $0.8\ \mu\mathrm m/60\ \mu\mathrm m=0.0133$, which lowers $S$ to 20.75.

These formulas were tested against a numerical solution of the kinetic equations for phosphorus, boron, both kinds of pair and free interstitials. Pairing and break-up were explicit, with $D_m=10^{-9}\ \mathrm{cm^2/s}$ and an intrinsic pair migration length of 2 nm. That solution gives $S=20.72$ at 800 nm. Down to that depth \eqref{S} errs by at most 1.6\,\% relative to its own value, about the size of the neglected leak. At the surface, 99.5\,\% of the inward pair flux is balanced by returning free interstitials.

The boron layer is centred at 800 nm, with $\sigma=50$ nm and a peak of $5\times10^{17}\ \mathrm{cm^{-3}}$ at the start. Without phosphorus, $2D_Bt=900\ \mathrm{nm^2}$, so $\sigma\simeq\sqrt{2500+900}=58$ nm. With the emitter, the time average of $S$ is needed. For a small argument $z$, $\operatorname{erfc}z\simeq1-2z/\sqrt\pi$. Since $z\propto t^{-1/2}$, the time average of $z$ is twice its final value. The mean of $S$ is therefore $1+20.05(1-0.030)=20.45$, and
\begin{equation}
\sigma\simeq\sqrt{2500+20.45\times900}\ \mathrm{nm}\simeq144.6\ \mathrm{nm},
\end{equation}
close to the kinetic result of 145.0 nm. The computed centre moves by less than 0.001 nm.

For $C_c=10^{16}\ \mathrm{cm^{-3}}$, the peak with the emitter is $5\times10^{17}\times50/145=1.72\times10^{17}\ \mathrm{cm^{-3}}$. Equation \eqref{edge} then puts the edge at $800+145\sqrt{2\ln17.2}\simeq1146$ nm. The kinetic solution gives 1146 nm, against 960 nm without phosphorus: an advance of 186 nm, or 0.186 $\mu$m. Doubling the mesh spacing from 10 to 20 nm changes the edge by 0.04 nm. Phosphorus and boron concentrations cross near 575 nm, so the layer's centre does lie below the emitter.

A control isolates the cause. Phosphorus was given the same surface concentration and kept its electric field, but its pairs neither consumed nor released interstitials. Its own profile was free to change. The boron edge then stayed at 960 nm, so in this model the advance comes from the injected interstitials.

A lighter emitter, $5\times10^{19}\ \mathrm{cm^{-3}}$, has $a_0=1.30$. A fourfold drop in concentration thus cuts $a_0$ about fifteenfold, and the kinetic solution gives $S=2.27$ at 800 nm. The same Gaussian estimate yields $\sigma\simeq67$ nm and an edge advance of only about 20 nm.

\section{Where real emitters depart from the model}

The temperature and surface doping are typical of a conventional diffused emitter. An isolated base at 800 nm is deep by modern standards and was chosen to separate the two dopants. The individual values of $D_I$ and $C_I^*$ are much less certain than their product, which sets $a_0$. Phosphorus in clusters or precipitates does not count towards the active concentration used here. The following effects are taken one at a time, with the other inputs fixed.

\paragraph{Surface.} A real surface may remove interstitials at a finite rate, so that $S(0)=S_0>1$. Uniform $\Phi$ then gives $S_0(1+a_0)$ below the emitter. If the surface recombination velocity is $k$, the sink length is $D_I/k$. At 300 s, a length of 1 nm gives $S_0=1.09$ and raises $S$ at the base from 20.7 to 22.6. Earlier, when the injected flux is larger, $S_0$ is higher. Poorer sinks raise it further: a length of 10 nm gives $S_0\simeq1.8$ at 300 s. This assumes that phosphorus enters already paired, so that the surface must absorb the whole return flux. If the pairs instead form from the returning interstitials, the surface handles only the small net flux and $S_0\simeq1$.

\paragraph{Charged interstitials.} Let negative interstitials carry a fraction $\kappa$ of the neutral transport in intrinsic silicon, and let $D_IC_I^*$ now denote the intrinsic total. Their concentration is proportional to $\nu S$. Drift cancels the part of their diffusion due to $\partial_x\nu$ and leaves a flux proportional to $\nu\,\partial_xS$. The return capacity is therefore multiplied by $w=(1+\kappa\nu)/(1+\kappa)$. Zero net flux means $w\,dS+d(aS)=0$, so $dS/S=-da/(w+a)$ and, below the emitter,
\begin{equation}
\ln S=\int_0^{a_0}\frac{da}{w+a}.
\end{equation}
For $w=1$ this returns $S=1+a_0$. For $\kappa=0.1$, an illustrative value, it gives 14.9, and the kinetic solution, which includes the leak, gives 14.7. The easier return path weakens the effect. For $\kappa=1$ and $\kappa=9$, negative shares of 0.5 and 0.9, the integral gives about 6 and 4. Positive interstitials act the other way. Their concentration is proportional to $S/\nu$, so a positive share $q$ gives $w=1-q+q/\nu<1$, and $q=0.5$ raises the plateau to about 32.

\paragraph{Charged phosphorus pairs.} Let positive pairs carry a fraction $f$ of the intrinsic phosphorus diffusion. Their concentration is proportional to $C_PS$, without the factor $\nu$, and drift makes their flux proportional to $\nu^{-1}\partial_x(\nu C_PS)$. The pair flux is therefore multiplied by $g=1-f+f/\nu$. Zero net flux means $dS+g\,d(aS)=0$, so below the emitter
\begin{equation}
\ln S=\int_0^{a_0}\frac{g\,da}{1+ga}.
\end{equation}
For $f=0$ this returns $S=1+a_0$. It gives about 13 for $f=0.5$ and about 6 for $f=0.9$, so the result depends strongly on the charge of the pairs. Negative pairs give $g=1-f+f\nu$ instead and raise the plateau, to about 45 for $f=0.5$.

\paragraph{Carrier statistics.} The conduction-band density of states is about $2.5\times10^{20}\ \mathrm{cm^{-3}}$, so the surface electrons are mildly degenerate. Their activity, which should replace $\nu$, is about 1.3 times larger. This raises the plateau estimate from 21 to 27, with band-gap narrowing left out.

\paragraph{Vacancies and boron pairs.} Recombination conserves the number of interstitials minus vacancies. In local equilibrium the vacancy concentration scales as $1/S$, so $S(1+a)-v/S$ replaces $S(1+a)$ as the uniform quantity. Here $v$ is the ratio of vacancy to interstitial transport capacity at equilibrium. Equating surface and plateau values gives $(S-1)+v(1-1/S)=a_0$, and $v=1$ lowers the plateau estimate to 20.1. This holds for neutral vacancies. If a share $r$ of the intrinsic vacancy transport is carried by negative vacancies, zero net flux reads $[1+v(1-r+r\nu)/S^2]\,dS+d(aS)=0$, and $v=1$ gives about 15 for $r=0.5$ and about 11 for $r=1$. Phosphorus-vacancy pairs carry vacancies inward and also lower $S$: neutral ones with a 20\,\% share of $D_P$ give about 13. If 5\,\% of equilibrium boron diffusion uses vacancies, the boron gain is $0.95S+0.05/S=20.0$ at $S=21.05$. The transport capacity of boron pairs, $D_BC_B/(D_IC_I^*)$ relative to that of free interstitials, is at most about 0.25\,\%. It adds to $1+a$ in the uniform quantity, so it changes $S$ by only about that fraction.

Charge states move the result most, and in both directions. Positive pairs, negative interstitials and negative vacancies lower it. Negative pairs, positive interstitials, carrier degeneracy and a poor surface sink raise it. The factor of about 20 therefore belongs to the neutral-pair model with these inputs, and a real emitter may differ from it severalfold. The numerical output below lists the inputs and the main results; the values for charged pairs, for other interstitial charge shares and for charged vacancies follow from the zero-flux relations given above.

\section*{Table of computed values}
\begin{verbatim}
temperature: 1273 K; time: 300 s
intrinsic carrier density n_i: 1.0e+19 cm^-3
intrinsic D_P, D_B: 1.50e-14, 1.50e-14 cm^2/s
interstitial D_I: 3.0e-08 cm^2/s; C_I*: 1.0e+14 cm^-3
D_I C_I*: 3.00e+06 cm^-1 s^-1
pair diffusivity: 1.0e-09 cm^2/s; hop: 2.0 nm
heavy, light surface P: 2.0e+20, 5.0e+19 cm^-3
boron peak: 5.0e+17 cm^-3; centre: 800 nm
collector doping: 1.0e+16 cm^-3
surface n/n_i, heavy: 20.05
a0 heavy, light: 20.05, 1.30
1+a0 heavy, light: 21.05, 2.30
S at base, heavy: kinetic 20.72, formula with leak 20.75
S at base, light: kinetic 2.274, formula with leak 2.279
largest error of S(x) formula: 1.56 %
pair flux in at surface: 2.66e+12 cm^-2 s^-1
free I flux back / pair flux in: 0.9952
emitter-base crossing depth: 575 nm (10 nm mesh)
initial boron std dev: 50.0 nm
final std dev, no emitter: 58.4 nm
final std dev, emitter: 145.0 nm
predicted std dev, emitter: 144.6 nm
boron centre shift, emitter: -0.000 nm
deep edge, no emitter: 960.0 nm
deep edge, P carries no I: 960.0 nm
deep edge, emitter: 1145.6 nm
edge advance due to emitter: 185.6 nm
mesh 10 to 20 nm: S shift 0.0000, edge shift -0.04 nm
sink length 1 nm: surface S0 1.088, base S 22.57
negative I, kappa 0.1: kinetic S 14.71, formula 14.94
vacancy transport ratio 1.0: S estimate 20.10
N_c: 2.53e+20 cm^-3; degeneracy factor on a0: 1.318
S estimate with degeneracy: 27.4
boron gain at interstitial share 0.95: 20.00
boron pair load D_B C_B/(D_I C_I*): 0.0025
\end{verbatim}
